# Does a 2:1 dual rotating compensator measure the full Mueller matrix?: a numerical check

```python
# RESULT UNDER TEST: a polarimeter with two rotating compensators at speed
# ratio 2:1 delivers 13 real Fourier coefficients, of which only 11 are
# independent for ideal retarders, so 16 Mueller elements are not determined.
# Symbols: theta = common angle; C1 = m1*theta + start1 (before the sample),
# C2 = m2*theta + start2 (after it); M = sample Mueller matrix (4x4);
# delta = retardance; signal = v(C2)^T M u(C1), u and v being the Stokes vector
# made by the generator and the row vector accepted by the analyzer.
import numpy as np
from scipy.linalg import null_space

N_SAMPLES = 256
deg = np.pi / 180
DELTA = 120 * deg


def rotation(angle):
    c, s = np.cos(2 * angle), np.sin(2 * angle)
    return np.array([[1, 0, 0, 0], [0, c, s, 0], [0, -s, c, 0], [0, 0, 0, 1.0]])


def compensator(angle, delta, diatt):
    q = np.sqrt(1 - diatt**2)
    c, s = q * np.cos(delta), q * np.sin(delta)
    plate = np.array([[1, diatt, 0, 0], [diatt, 1, 0, 0],
                      [0, 0, c, s], [0, 0, -s, c]])
    return rotation(-angle) @ plate @ rotation(angle)


def design(m1, m2, start1=0.0, start2=0.0, delta1=DELTA, delta2=DELTA,
           pol=0.0, ana=0.0, diatt=0.0, wobble=0.0):
    """Rows: samples over one common period; columns: the 16 elements of M."""
    source = np.array([1, np.cos(2 * pol), np.sin(2 * pol), 0])
    detector = np.array([1, np.cos(2 * ana), np.sin(2 * ana), 0])
    rows = []
    for theta in 2 * np.pi * np.arange(N_SAMPLES) / N_SAMPLES:
        c1, c2 = m1 * theta + start1, m2 * theta + start2
        u = compensator(c1, delta1 + wobble * np.cos(c1), diatt) @ source
        v = detector @ compensator(c2, delta2 + wobble * np.cos(c2), diatt)
        rows.append(np.outer(v, u).ravel())
    return np.array(rows)


def rank(a):
    s = np.linalg.svd(a, compute_uv=False)
    return int(np.sum(s > 1e-9 * s[0]))


def fourier_count(a):
    f = np.fft.rfft(a, axis=0) / N_SAMPLES
    harmonics = [int(n) for n in np.where(np.abs(f).max(axis=1) > 1e-10)[0]]
    real_rows = np.vstack([f.real, f.imag[1:]])
    return harmonics, int(np.sum(np.abs(real_rows).max(axis=1) > 1e-10))


def predicted_harmonics(m1, m2):
    return sorted({abs(2 * p * m1 + sign * 2 * q * m2)
                   for p in range(3) for q in range(3) for sign in (1, -1)})


# ---- coefficient count and true rank for several speed ratios; both start
# angles are nonzero, since special angles make single coefficients vanish
print("ratio  real coefficients  rank (16 needed)")
expected_rank = {(2, 1): 11, (3, 1): 15, (3, 2): 15, (4, 1): 14,
                 (4, 3): 16, (5, 1): 16, (5, 2): 16, (5, 3): 16}
for (m1, m2), derived in expected_rank.items():
    a = design(m1, m2, start1=17 * deg, start2=29 * deg)
    harmonics, count = fourier_count(a)
    assert harmonics == predicted_harmonics(m1, m2)
    assert count == 2 * len(harmonics) - 1
    assert rank(a) == derived
    print(f"{m1}:{m2}    {count:2d}                 {rank(a)}")

a21, a53 = design(2, 1), design(5, 3)
harmonics21, count21 = fourier_count(a21)
assert count21 == 13 and rank(a21) == 11
print("2:1 harmonics of theta:", harmonics21)

# ---- the 2:1 rank is the same at all angles and retardances with sin(delta) != 0
rng = np.random.default_rng(4)
n_random = 20
for _ in range(n_random):
    start1, start2, pol, ana = rng.uniform(0, np.pi, 4)
    d1, d2 = rng.uniform(40, 160, 2) * deg
    trial = design(2, 1, start1, start2, d1, d2, pol, ana)
    assert rank(trial) == 11 and fourier_count(trial)[1] == 13
print("random 2:1 set-ups, all 13 coefficients, rank 11:", n_random)

# ---- rank split by harmonic family
fourth_row, other_rows = a21[:, 12:], a21[:, :12]
assert fourier_count(fourth_row)[0] == [2, 6, 10] and rank(fourth_row) == 4
assert fourier_count(other_rows)[0] == [0, 4, 8, 12] and rank(other_rows) == 7
print("rank from fourth row, from other rows:",
      rank(fourth_row), rank(other_rows))

# ---- five invisible matrices from trigonometric identities, as coefficients
# of products V_i U_j, U = (1, cos4C1, sin4C1, sin2C1), V the same in C2
identities = [
    {(0, 3): 1, (2, 0): -1},
    {(1, 3): 2, (0, 2): -1},
    {(2, 3): 2, (0, 0): -1, (0, 1): 1},
    {(1, 1): 1, (2, 2): 1, (1, 0): -1},
    {(1, 2): 1, (2, 1): -1, (2, 0): -1}]
const, osc = (1 + np.cos(DELTA)) / 2, (1 - np.cos(DELTA)) / 2
to_u = np.array([[1, 0, 0, 0], [const, osc, 0, 0],
                 [0, 0, osc, 0], [0, 0, 0, np.sin(DELTA)]])
to_v = to_u @ np.diag([1, 1, 1, -1])
invisible = []
for identity in identities:
    g = np.zeros((4, 4))
    for place, value in identity.items():
        g[place] = value
    invisible.append((np.linalg.inv(to_v).T @ g @ np.linalg.inv(to_u)).ravel())
invisible = np.array(invisible)
assert np.abs(a21 @ invisible.T).max() < 1e-12
assert rank(invisible) == 5
assert np.abs(a53 @ invisible.T).max(axis=0).min() > 0.1
print("independent invisible matrices at 2:1:", rank(invisible))

# ---- elements that are determined individually
null21 = null_space(a21, rcond=1e-10)
null12 = null_space(design(1, 2), rcond=1e-10)
fixed21 = (np.sum(null21**2, axis=1) < 1e-18).reshape(4, 4)
fixed12 = (np.sum(null12**2, axis=1) < 1e-18).reshape(4, 4)
assert fixed21[3].all() and fixed21.sum() == 4
assert fixed12[:, 3].all() and fixed12.sum() == 4
for name, fixed in (("2:1", fixed21), ("1:2", fixed12)):
    labels = [f"M{i + 1}{j + 1}" for i, j in np.argwhere(fixed)]
    print(f"elements fixed one by one at {name}:", " ".join(labels))

# ---- more runs with other start angles of compensator 1
runs = [design(2, 1, start1=x * deg) for x in (0, 30, 60)]
run_ranks = [rank(np.vstack(runs[:k])) for k in (1, 2, 3)]
assert run_ranks == [11, 15, 16]
print("2:1 rank with starts 0; 0,30; 0,30,60 deg:", run_ranks)

# ---- isotropic sample plus unpolarized background: five matrix elements,
# treated as independent in a linear fit
family = np.zeros((5, 4, 4))
family[0, 0, 0] = family[1, 1, 1] = 1
family[2, 0, 1] = family[2, 1, 0] = 1
family[3, 2, 2] = family[3, 3, 3] = 1
family[4, 2, 3], family[4, 3, 2] = 1, -1
iso_rank = rank(a21 @ family.reshape(5, 16).T)
assert iso_rank == 5
print("2:1 rank for isotropic sample (5 free elements):", iso_rank)

# ---- worked example: oxide film on silicon, rough optical constants
WAVELENGTH, INCIDENCE, THICKNESS = 633.0, 70.0, 10.0   # nm, deg, nm
N_FILM, N_SI, BACKGROUND = 1.46, 3.9 + 0.02j, 0.04
pauli = np.array([[[1, 0], [0, 1]], [[1, 0], [0, -1]],
                  [[0, 1], [1, 0]], [[0, -1j], [1j, 0]]])


def film_angles(incidence):
    s0 = np.sin(incidence * deg)
    return [np.sqrt(1 - (s0 / n)**2 + 0j) for n in (1.0, N_FILM, N_SI)]


def reflection(thickness, incidence):
    """Summed multiple reflections; returns r_p, r_s."""
    n = (1.0, N_FILM, N_SI)
    c = film_angles(incidence)
    phase = np.exp(4j * np.pi * thickness * N_FILM * c[1] / WAVELENGTH)
    result = []
    for p_wave in (True, False):
        r = []
        for k in (0, 1):
            if p_wave:
                x, y = n[k + 1] * c[k], n[k] * c[k + 1]
            else:
                x, y = n[k] * c[k], n[k + 1] * c[k + 1]
            r.append((x - y) / (x + y))
        result.append((r[0] + r[1] * phase) / (1 + r[0] * r[1] * phase))
    return result


def reflection_admittance(thickness, incidence):
    """Same quantities from matching of tangential fields."""
    n = np.array([1.0, N_FILM, N_SI])
    c = np.array(film_angles(incidence))
    t = np.tan(2 * np.pi * thickness * N_FILM * c[1] / WAVELENGTH)
    result = []
    for eta, sign in ((n / c, -1), (n * c, 1)):
        load = (eta[2] - 1j * eta[1] * t) / (1 - 1j * eta[2] / eta[1] * t)
        result.append(sign * (eta[0] - load) / (eta[0] + load))
    return result


def film_mueller(thickness, incidence):
    jones = np.diag(reflection(thickness, incidence))
    return np.array([[0.5 * np.trace(a @ jones @ b @ jones.conj().T).real
                      for b in pauli] for a in pauli])


def coherency(m):
    return sum(m[i, j] * np.kron(pauli[i], pauli[j].conj())
               for i in range(4) for j in range(4)) / 4


assert np.allclose(reflection(THICKNESS, INCIDENCE),
                   reflection_admittance(THICKNESS, INCIDENCE), atol=1e-12)
pure = film_mueller(THICKNESS, INCIDENCE)
pure = pure / pure[0, 0]
assert np.allclose(np.linalg.eigvalsh(coherency(pure)), [0, 0, 0, 1], atol=1e-12)
sample = (1 - BACKGROUND) * pure
sample[0, 0] = 1.0

# second physical matrix with equal M11 and equal 2:1 signal, other M34
unit11 = np.zeros((1, 16))
unit11[0, 0] = 1
hidden = null_space(np.vstack([a21, unit11]), rcond=1e-10)
target = np.zeros(16)
target[2 * 4 + 3] = 1
direction = (hidden @ (hidden.T @ target)).reshape(4, 4)
direction = direction / direction[2, 3]
lower_inv = np.linalg.inv(np.linalg.cholesky(coherency(sample)))
spread = np.linalg.eigvalsh(lower_inv @ coherency(direction) @ lower_inv.conj().T)
shift = 0.9 * (-1 / spread[0])          # 90 % of the way to the physical limit
twin = sample + shift * direction
min_eig = np.linalg.eigvalsh(coherency(twin))[0]
assert min_eig > 0
difference = (twin - sample).ravel()
mean_signal = np.mean(a21 @ sample.ravel())


def contrast(a):
    return np.abs(a @ difference).max() / mean_signal


assert contrast(a21) < 1e-12 and contrast(a53) > 1e-3
recovered = np.linalg.lstsq(a53, a53 @ twin.ravel(), rcond=None)[0]
assert np.allclose(recovered, twin.ravel(), atol=1e-11)

step = 0.01
slope = (1 - BACKGROUND) * np.diff(
    [film_mueller(d, INCIDENCE)[2, 3] / film_mueller(d, INCIDENCE)[0, 0]
     for d in (THICKNESS - step, THICKNESS + step)])[0] / (2 * step)

print(f"wavelength {WAVELENGTH:.0f} nm, incidence {INCIDENCE:.0f} deg, "
      f"film {THICKNESS:.0f} nm")
print(f"index film {N_FILM}, silicon {N_SI.real} + {N_SI.imag}i (rough)")
print(f"retardance {DELTA / deg:.0f} deg, background {100 * BACKGROUND:.0f} %")
for name, matrix in (("sample", sample), ("twin", twin)):
    print(f"Mueller matrix, {name} (M11 = 1):")
    for row in matrix:
        print("  " + " ".join(f"{x + 0.0:8.4f}" for x in row))
print(f"smallest coherency eigenvalue of twin: {min_eig:.5f}")
print(f"signal difference / mean at 2:1 below 1e-12: {contrast(a21) < 1e-12}")
print(f"signal difference / mean at 5:3: {100 * contrast(a53):.3f} %")
print(f"shift of M34: {shift:.4f}")
print(f"slope dM34/dthickness: {slope:.5f} per nm")
print(f"equivalent thickness error for this twin (linear): {abs(shift / slope):.2f} nm")
sv53 = np.linalg.svd(a53, compute_uv=False)
print(f"condition number at 5:3: {sv53[0] / sv53[-1]:.2f}")

# ---- neglected effects; the first three are sized by how far they separate
# sample and twin at 2:1
DIATT, WOBBLE, SLIP, TURNS = 0.01, 0.5, 1e-5, 100
a_diatt = design(2, 1, diatt=DIATT)
# one relation survives diattenuation: the signals with compensator 2 at 0 and
# 90 deg to the analyzer keep a fixed ratio for every sample and start1
for start1 in (0.0, 17 * deg):
    trial = design(2, 1, start1=start1, diatt=DIATT)
    relation = (1 - DIATT) * trial[0] - (1 + DIATT) * trial[N_SAMPLES // 4]
    assert np.abs(relation).max() < 1e-12
    assert fourier_count(trial)[1] == 13 and rank(trial) == 12
sv = np.linalg.svd(a_diatt, compute_uv=False)
print(f"diattenuation {DIATT}: rank {rank(a_diatt)}, "
      f"s12/s1 {sv[11] / sv[0]:.1e}, difference {100 * contrast(a_diatt):.4f} %")
a_wobble = design(2, 1, wobble=WOBBLE * deg)
print(f"retardance wobble {WOBBLE} deg: difference "
      f"{100 * contrast(a_wobble):.4f} %")
drift = 360 * SLIP * TURNS
a_drift = design(2, 1, start1=drift * deg)
print(f"speed ratio off by {SLIP:.0e}, {TURNS} slow turns: drift {drift:.2f} deg, "
      f"difference {100 * contrast(a_drift):.4f} %")
CONE = 2.0
cone = np.mean([film_mueller(THICKNESS, INCIDENCE + x)
                for x in np.linspace(-CONE, CONE, 41)], axis=0)
cone = cone / cone[0, 0]
loss = 1 - np.sqrt(cone[0, 1]**2 + cone[2, 2]**2 + cone[2, 3]**2)
print(f"depolarization by +-{CONE:.0f} deg spread of incidence (coarse average): {100 * loss:.3f} %")
print("checks complete")
```

Output:

```
ratio  real coefficients  rank (16 needed)
2:1    13                 11
3:1    17                 15
3:2    19                 15
4:1    21                 14
4:3    23                 16
5:1    25                 16
5:2    25                 16
5:3    25                 16
2:1 harmonics of theta: [0, 2, 4, 6, 8, 10, 12]
random 2:1 set-ups, all 13 coefficients, rank 11: 20
rank from fourth row, from other rows: 4 7
independent invisible matrices at 2:1: 5
elements fixed one by one at 2:1: M41 M42 M43 M44
elements fixed one by one at 1:2: M14 M24 M34 M44
2:1 rank with starts 0; 0,30; 0,30,60 deg: [11, 15, 16]
2:1 rank for isotropic sample (5 free elements): 5
wavelength 633 nm, incidence 70 deg, film 10 nm
index film 1.46, silicon 3.9 + 0.02i (rough)
retardance 120 deg, background 4 %
Mueller matrix, sample (M11 = 1):
    1.0000  -0.8823   0.0000   0.0000
   -0.8823   0.9600   0.0000   0.0000
    0.0000   0.0000  -0.3345  -0.1769
    0.0000   0.0000   0.1769  -0.3345
Mueller matrix, twin (M11 = 1):
    1.0000  -0.8823   0.0000  -0.0000
   -0.8965   0.9742  -0.0000  -0.0000
    0.0000   0.0000  -0.3203  -0.1687
    0.0000   0.0000   0.1769  -0.3345
smallest coherency eigenvalue of twin: 0.00100
signal difference / mean at 2:1 below 1e-12: True
signal difference / mean at 5:3: 3.842 %
shift of M34: 0.0082
slope dM34/dthickness: -0.01679 per nm
equivalent thickness error for this twin (linear): 0.49 nm
condition number at 5:3: 4.18
diattenuation 0.01: rank 12, s12/s1 1.9e-03, difference 0.0373 %
retardance wobble 0.5 deg: difference 0.0248 %
speed ratio off by 1e-05, 100 slow turns: drift 0.36 deg, difference 0.0377 %
depolarization by +-2 deg spread of incidence (coarse average): 0.230 %
checks complete
```
